# PNO-MP2: pair natural orbitals, the projected residual and the truncation correction: a numerical check

```python
"""PNO-MP2 for a closed-shell molecule, tested against canonical MP2.

Result under test: with T[ij] = Q[ij] t[ij] Q[ij]^T the stationary equations are
  r[ij] = k[ij] + e t[ij] + t[ij] e
          - sum_k ( f_ik S[ij,kj] t[kj] S[kj,ij] + f_kj S[ij,ik] t[ik] S[ik,ij] ) = 0
and the truncation correction is the semicanonical pair energy in the full virtual
space minus that in the PNO space, summed over pairs.
Symbols: i,j,k localized occupied orbitals; f their Fock matrix; K[ij]_ab = (ia|jb);
Q[ij] PNO coefficients; e PNO energies; S[ij,kl] = Q[ij]^T Q[kl];
tilde(T) = 2T - T^T; T0 semicanonical amplitudes (off-diagonal f neglected).
Hartree atomic units, except the input geometry in angstrom.
"""
import numpy as np
from scipy.constants import physical_constants, N_A
from pyscf import gto, scf, mp, ao2mo

rng = np.random.default_rng(7)

# ---------- staggered ethane with tetrahedral angles ----------
r_cc, r_ch = 1.53, 1.09
atoms = [("C", (0, 0, r_cc / 2)), ("C", (0, 0, -r_cc / 2))]
for side, twist in ((1, 0.0), (-1, np.pi / 3)):
    for n in range(3):
        phi = twist + 2 * np.pi * n / 3
        rho = r_ch * np.sqrt(8) / 3
        atoms.append(("H", (rho * np.cos(phi), rho * np.sin(phi),
                            side * (r_cc / 2 + r_ch / 3))))
mol = gto.M(atom=atoms, basis="cc-pvdz", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
n_core, n_docc = 2, mol.nelectron // 2
C_occ, C_vir = mf.mo_coeff[:, n_core:n_docc], mf.mo_coeff[:, n_docc:]
e_occ, e_vir = mf.mo_energy[n_core:n_docc], mf.mo_energy[n_docc:]
no, nv = len(e_occ), len(e_vir)
canonical = mp.MP2(mf, frozen=n_core)
canonical.kernel()
E_canonical = float(canonical.e_corr)

# ---------- Boys localization by Jacobi rotations ----------
dip = np.array([C_occ.T @ x @ C_occ for x in mol.intor("int1e_r")])
U = np.linalg.qr(rng.normal(size=(no, no)))[0]
dip = np.array([U.T @ x @ U for x in dip])
for sweep in range(500):
    largest = 0.0
    for i in range(no):
        for j in range(i + 1, no):
            d = (dip[:, i, i] - dip[:, j, j]) / 2
            m = dip[:, i, j]
            angle = np.arctan2(2 * d @ m, d @ d - m @ m) / 4
            G = np.eye(no)
            G[i, i] = G[j, j] = np.cos(angle)
            G[j, i], G[i, j] = np.sin(angle), -np.sin(angle)
            U = U @ G
            dip = G.T @ dip @ G
            largest = max(largest, abs(angle))
    if largest < 1e-9:
        break
assert largest < 1e-9
centre = np.array([dip[:, i, i] for i in range(no)])
f = U.T @ np.diag(e_occ) @ U
f_diag = np.diag(np.diag(f))
f_off = f - f_diag

# ---------- integrals and full-virtual-space amplitudes ----------
K_can = ao2mo.kernel(mf._eri, (C_occ, C_vir, C_occ, C_vir), compact=False)
K_can = K_can.reshape(no, nv, no, nv).transpose(0, 2, 1, 3)


def rotate_occ(X, W):
    """New occupied orbital p = sum_i (old i) W[i,p], applied to both indices."""
    return np.einsum("ip,jq,ijab->pqab", W, W, X, optimize=True)


K = rotate_occ(K_can, U)


def tilde(T):
    return 2 * T - np.swapaxes(T, -1, -2)


def gaps(e_i, e_j, e_a):
    return e_a[:, None] + e_a[None, :] - e_i - e_j


def full_amplitudes(fock):
    """Exact first-order amplitudes for a given occupied Fock matrix."""
    w, W = np.linalg.eigh(fock)
    X = rotate_occ(K, W)
    for p in range(no):
        for q in range(no):
            X[p, q] = -X[p, q] / gaps(w[p], w[q], e_vir)
    return rotate_occ(X, W.T)


den_can = np.array([[gaps(x, y, e_vir) for y in e_occ] for x in e_occ])


def hylleraas(T, source=1.0):
    """Functional from spin components in canonical orbitals; source scales K."""
    X = rotate_occ(T, U.T)
    X_same = X - np.swapaxes(X, 2, 3)
    K_same = K_can - np.swapaxes(K_can, 2, 3)
    opposite = np.sum(X * (2 * source * K_can + den_can * X))
    same = 0.5 * np.sum(X_same * (2 * source * K_same + den_can * X_same))
    return opposite + same


T_full, T0 = full_amplitudes(f), full_amplitudes(f_diag)
e_pair = np.sum(tilde(T_full) * K, axis=(2, 3))
e0_pair = np.sum(tilde(T0) * K, axis=(2, 3))
E_full = e_pair.sum()
assert abs(E_full - E_canonical) < 1e-8
assert abs(hylleraas(T_full) - E_canonical) < 1e-8


# ---------- pair densities and PNOs ----------
def pair_density(T, i, j):
    X = T[i, j]
    Y = tilde(X)
    return 2 / (1 + (i == j)) * (Y @ X.T + Y.T @ X)


upper = [(i, j) for i in range(no) for j in range(i, no)]
pairs = [(i, j) for i in range(no) for j in range(no)]
D_sum = sum(pair_density(T_full, i, j) for i, j in upper)
assert np.allclose(D_sum, canonical.make_rdm1()[n_docc:, n_docc:], atol=1e-8)
natural = {}
for i, j in upper:
    D = pair_density(T0, i, j)
    B, A = (T0[i, j] + T0[i, j].T) / 2, (T0[i, j] - T0[i, j].T) / 2
    assert np.allclose(D, 4 / (1 + (i == j)) * (B @ B.T + 3 * A @ A.T), atol=1e-13)
    occ, V = np.linalg.eigh(D)
    assert occ.min() > -1e-13
    natural[i, j] = occ[::-1], V[:, ::-1]


class PairSpaces:
    """Pair-specific virtual spaces, made semicanonical, with their overlaps."""

    def __init__(self, raw):
        self.Q, self.e = {}, {}
        for i, j in upper:
            V = raw[i, j]
            e, W = np.linalg.eigh(V.T @ (e_vir[:, None] * V))
            self.Q[i, j] = self.Q[j, i] = V @ W
            self.e[i, j] = self.e[j, i] = e
        self.k = {p: self.Q[p].T @ K[p] @ self.Q[p] for p in pairs}
        self.S = {(p, q): self.Q[p].T @ self.Q[q] for p in pairs for q in pairs
                  if p[0] == q[0] or p[1] == q[1]}
        self.den = {(i, j): gaps(f[i, i], f[j, j], self.e[i, j]) for i, j in pairs}
        self.t0 = {p: -self.k[p] / self.den[p] for p in pairs}
        self.size = {p: len(self.e[p]) for p in pairs}

    def residual(self, t, fock):
        r = {}
        for i, j in pairs:
            p, e = (i, j), self.e[i, j]
            x = self.k[p] + e[:, None] * t[p] + t[p] * e[None, :]
            for k in range(no):
                S1, S2 = self.S[p, (k, j)], self.S[p, (i, k)]
                x = x - fock[i, k] * (S1 @ t[k, j] @ S1.T)
                x = x - fock[k, j] * (S2 @ t[i, k] @ S2.T)
            r[p] = x
        return r

    def solve(self, fock):
        t = dict(self.t0)
        for cycle in range(200):
            r = self.residual(t, fock)
            if max(np.abs(x).max() for x in r.values()) < 1e-11:
                return t
            t = {p: t[p] - r[p] / self.den[p] for p in pairs}
        raise AssertionError("PNO amplitude equations did not converge")

    def energy(self, t):
        return sum(np.sum(tilde(t[p]) * self.k[p]) for p in pairs)

    def lift(self, t):
        T = np.zeros_like(K)
        for p in pairs:
            T[p] = self.Q[p] @ t[p] @ self.Q[p].T
        return T


def pno_spaces(threshold):
    return PairSpaces({p: natural[p][1][:, natural[p][0] > threshold] for p in upper})


# Without truncation the PNO equations must return canonical MP2.
complete = pno_spaces(-1.0)
E_complete = complete.energy(complete.solve(f))
assert abs(E_complete - E_canonical) < 1e-8

# ---------- truncation at several thresholds ----------
rows, spaces = [], {}
for threshold in (1e-5, 1e-6, 1e-7, 1e-8):
    space = pno_spaces(threshold)
    t = space.solve(f)
    E_pno = space.energy(t)
    e0_pno = np.array([[np.sum(tilde(space.t0[i, j]) * space.k[i, j])
                        for j in range(no)] for i in range(no)])
    assert np.all(e0_pair - e0_pno < 1e-12)
    correction = np.sum(e0_pair - e0_pno)
    # The truncation error equals a positive quadratic form in the amplitude error.
    form = hylleraas(space.lift(t) - T_full, source=0.0)
    assert form > 0 and abs(E_pno - E_full - form) < 1e-9
    assert abs(E_pno + correction - E_full) < abs(E_pno - E_full)
    mean_size = np.mean([space.size[p] for p in upper])
    n_amp = sum(space.size[p] ** 2 for p in upper)
    rows.append((threshold, mean_size, n_amp, E_pno, correction))
    spaces[threshold] = space
assert all(b[3] <= a[3] + 1e-10 for a, b in zip(rows, rows[1:]))

main = 1e-6
space = spaces[main]
E_main, corr_main = rows[1][3], rows[1][4]


# Residual against numerical derivatives of the spin-component functional.
def random_amplitudes():
    t = {}
    for i, j in upper:
        x = 0.1 * rng.normal(size=(space.size[i, j],) * 2)
        x = (x + x.T) / 2 if i == j else x
        t[i, j], t[j, i] = x, x.T
    return t


for trial in range(3):
    t, step = random_amplitudes(), random_amplitudes()
    r = space.residual(t, f)
    analytic = 2 * sum(np.sum(tilde(step[p]) * r[p]) for p in pairs)
    T, dT = space.lift(t), space.lift(step)
    numeric = (hylleraas(T + dT) - hylleraas(T - dT)) / 2
    scale = 1 + abs(hylleraas(T + dT)) + abs(hylleraas(T - dT))
    assert abs(analytic - numeric) < 1e-9 * scale

# Amplitude loss bracketed by the discarded occupation, pair by pair.
loss, discarded = {}, {}
for i, j in upper:
    Q = space.Q[i, j]
    P = Q @ Q.T
    delta = T0[i, j] - P @ T0[i, j] @ P
    loss[i, j] = np.sum(tilde(delta) * delta)
    discarded[i, j] = natural[i, j][0][space.size[i, j]:].sum()
    low = (1 + (i == j)) / 4 * discarded[i, j]
    assert low * (1 - 1e-6) - 1e-14 <= loss[i, j] <= 2 * low * (1 + 1e-6) + 1e-14
    # same number of lowest canonical virtuals discards more occupation
    D = pair_density(T0, i, j)
    assert np.trace(D[space.size[i, j]:, space.size[i, j]:]) >= discarded[i, j]

# Equally many lowest canonical virtuals per pair, as a comparison.
plain = PairSpaces({p: np.eye(nv)[:, :space.size[p]] for p in upper})
E_plain = plain.energy(plain.solve(f))
assert E_plain > E_main


# ---------- first-order error left after the correction ----------
def coupling(T):
    A1T = -np.einsum("ik,kjab->ijab", f_off, T) - np.einsum("kj,ikab->ijab", f_off, T)
    return np.sum(tilde(T) * A1T)


def remainder(lam):
    fock = f_diag + lam * f_off
    exact = np.sum(tilde(full_amplitudes(fock)) * K)
    return exact - space.energy(space.solve(fock)) - corr_main


lam = 0.01
slope_numeric = (remainder(lam) - remainder(-lam)) / (2 * lam)
slope_formula = coupling(T0) - coupling(space.lift(space.t0))
assert abs(slope_numeric - slope_formula) < 0.02 * abs(slope_formula) + 1e-8

# ---------- printed worked example ----------
cc = int(np.argmin(np.linalg.norm(centre, axis=1)))
assert np.linalg.norm(centre[cc]) < 1e-3
ch = (cc + 1) % no
distance = np.linalg.norm(centre - centre[ch], axis=1)
to_kj = physical_constants["Hartree energy"][0] * N_A / 1000
print(f"C-C length {r_cc:.2f} angstrom, C-H length {r_ch:.2f} angstrom")
print(f"basis functions {mol.nao}, correlated occupied {no}, virtual {nv}")
print(f"unique pairs {len(upper)}, full amplitudes {len(upper) * nv**2}")
print(f"RHF energy {mf.e_tot:.6f} hartree")
print(f"canonical MP2 correlation energy {E_canonical:.8f} hartree")
print(f"  the same {E_canonical * to_kj:.2f} kJ/mol")
print(f"untruncated PNO-MP2 energy {E_complete:.8f} hartree")
print(f"semicanonical energy, full virtual space {e0_pair.sum():.8f} hartree")
print(f"Fock element, C-C diagonal {f[cc, cc]:.5f} hartree")
print(f"Fock element, C-H diagonal {f[ch, ch]:.5f} hartree")
print(f"Fock element, |C-C with C-H| {abs(f[cc, ch]):.5f} hartree")
print(f"Pairs of one C-H orbital with each orbital, threshold {main:.0e}:")
print("kind, distance/bohr, MP2 pair energy/hartree, PNOs, discarded occ.")
for j in np.argsort(distance):
    p = (min(ch, j), max(ch, j))
    kind = "self" if j == ch else ("C-C" if j == cc else "C-H")
    weight = 1 if j == ch else 2
    print(f"  {kind:4s} {distance[j]:.3f} {weight * e_pair[ch, j]:.6f} "
          f"{space.size[p]:3d} {discarded[p]:.3e}")
far = int(np.argmax(distance))
p_far = (min(ch, far), max(ch, far))
for name, p in (("C-H self", (ch, ch)), ("most distant", p_far)):
    print(f"leading PNO occupations, {name} pair: "
          + " ".join(f"{x:.2e}" for x in natural[p][0][:5]))
print(f"most distant pair: amplitude loss {loss[p_far]:.3e}")
print(f"  bounds {discarded[p_far] / 4:.3e} and {discarded[p_far] / 2:.3e}")
print("threshold, mean PNOs per pair, amplitudes, E_PNO/hartree, percent")
for thr, size, n_amp, E, corr in rows:
    print(f"  {thr:.0e} {size:.2f} {n_amp} {E:.8f} {100 * E / E_full:.3f}")
print("threshold, raw error, correction, corrected error (microhartree)")
for thr, size, n_amp, E, corr in rows:
    print(f"  {thr:.0e} {1e6 * (E - E_full):.2f} {1e6 * corr:.2f} "
          f"{1e6 * (E + corr - E_full):.2f}")
print(f"corrected energy at {main:.0e}: {E_main + corr_main:.8f} hartree")
print(f"  the same {(E_main + corr_main) * to_kj:.2f} kJ/mol")
print(f"equally many canonical virtuals: {E_plain:.8f} hartree")
print(f"  percent of full MP2 correlation {100 * E_plain / E_full:.2f}")
print(f"slope of remaining error, formula {1e6 * slope_formula:.3f} microhartree")
print(f"slope of remaining error, numeric {1e6 * slope_numeric:.3f} microhartree")
print(f"remaining error at full coupling {1e6 * remainder(1.0):.3f} microhartree")
print("OK")
```

Running it gives:

```
C-C length 1.53 angstrom, C-H length 1.09 angstrom
basis functions 58, correlated occupied 7, virtual 49
unique pairs 28, full amplitudes 67228
RHF energy -79.234003 hartree
canonical MP2 correlation energy -0.30206484 hartree
  the same -793.07 kJ/mol
untruncated PNO-MP2 energy -0.30206484 hartree
semicanonical energy, full virtual space -0.29536283 hartree
Fock element, C-C diagonal -0.67432 hartree
Fock element, C-H diagonal -0.64228 hartree
Fock element, |C-C with C-H| 0.10090 hartree
Pairs of one C-H orbital with each orbital, threshold 1e-06:
kind, distance/bohr, MP2 pair energy/hartree, PNOs, discarded occ.
  self 0.000 -0.023000  18 3.151e-06
  C-H  2.302 -0.011548  23 1.903e-06
  C-H  2.302 -0.011548  23 1.903e-06
  C-C  2.335 -0.011048  24 3.937e-06
  C-H  4.064 -0.000951  15 6.511e-06
  C-H  4.064 -0.000951  15 6.511e-06
  C-H  4.671 -0.001075  16 6.961e-06
leading PNO occupations, C-H self pair: 7.06e-03 2.49e-03 2.07e-03 2.05e-03 2.16e-04
leading PNO occupations, most distant pair: 2.17e-04 1.75e-04 7.22e-05 6.93e-05 3.80e-05
most distant pair: amplitude loss 2.668e-06
  bounds 1.740e-06 and 3.481e-06
threshold, mean PNOs per pair, amplitudes, E_PNO/hartree, percent
  1e-05 11.43 3826 -0.29803668 98.666
  1e-06 19.71 11268 -0.30136327 99.768
  1e-07 29.39 24457 -0.30189070 99.942
  1e-08 40.11 45577 -0.30204392 99.993
threshold, raw error, correction, corrected error (microhartree)
  1e-05 4028.15 -2959.30 1068.85
  1e-06 701.57 -368.53 333.04
  1e-07 174.14 -44.72 129.42
  1e-08 20.92 -3.03 17.89
corrected energy at 1e-06: -0.30173180 hartree
  the same -792.20 kJ/mol
equally many canonical virtuals: -0.16652049 hartree
  percent of full MP2 correlation 55.13
slope of remaining error, formula -86.914 microhartree
slope of remaining error, numeric -86.914 microhartree
remaining error at full coupling -333.038 microhartree
OK
```
